# Polaron Energy Shift with Static Thomas-Fermi Screening of the Fröhlich Vertex

## 1. Definitions and conventions

An electron of band mass \(m\) sits at the bottom of an isotropic parabolic band, with wavevector zero. It couples to one longitudinal optical phonon branch whose frequency \(\omega\) does not depend on wavevector. The crystal has volume \(\Omega\), high-frequency relative permittivity \(\varepsilon_\infty\) and static relative permittivity \(\varepsilon_s\). The Hamiltonian is

\[
H=\frac{p^2}{2m}+\sum_{\mathbf q}\hbar\omega\,b^\dagger_{\mathbf q}b_{\mathbf q}
+\sum_{\mathbf q}\left(V_q e^{i\mathbf q\cdot\mathbf r}b_{\mathbf q}+\text{h.c.}\right).
\]

The polaron length and the coupling constant are

\[
r_p=\sqrt{\frac{\hbar}{2m\omega}},\qquad
\alpha=\frac{e^2}{8\pi\varepsilon_0 r_p\hbar\omega}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\]

The factor 2 in \(r_p\) matters: with it, \(\hbar^2q^2/2m=\hbar\omega\,(qr_p)^2\).

Other mobile electrons screen with wavevector \(k_s\), and \(a=k_sr_p\). The result to be derived is

\[
\Delta E=-\alpha\hbar\omega\,F(a),\qquad F(a)=\frac{2+a}{2(1+a)^2}.
\]

It holds to second order in the vertex, at zero temperature for the phonons, under four further assumptions: the electron gas has its long-wavelength (Thomas-Fermi) response at every wavevector, it responds instantly, the phonon frequency is unchanged by the gas, and no intermediate electron state is blocked by occupation. Section 7 estimates what these assumptions cost.

## 2. The strength of the vertex

The size of \(V_q\) follows from the force between two fixed charges. Put electrons at \(\mathbf r_1\) and \(\mathbf r_2\) and let \(\rho_{\mathbf q}=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}\). Each phonon mode is then a displaced oscillator. Completing the square gives

\[
\hbar\omega\,b^\dagger b+V\rho\,b+V^*\rho^*b^\dagger
=\hbar\omega\left(b^\dagger+\frac{V\rho}{\hbar\omega}\right)\left(b+\frac{V^*\rho^*}{\hbar\omega}\right)-\frac{|V\rho|^2}{\hbar\omega}.
\]

Since \(|\rho_{\mathbf q}|^2=2+2\cos(\mathbf q\cdot\mathbf R)\), with \(\mathbf R=\mathbf r_1-\mathbf r_2\), the part of the energy that depends on separation is

\[
U(R)=-\sum_{\mathbf q}\frac{2|V_q|^2}{\hbar\omega}\cos(\mathbf q\cdot\mathbf R).
\]

The lattice must reduce the repulsion from its value with \(\varepsilon_\infty\) to its value with \(\varepsilon_s\), so

\[
U(R)=-\frac{e^2}{4\pi\varepsilon_0R}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\]

The Fourier component of \(e^2/(4\pi\varepsilon_0R)\) is \(e^2/(\varepsilon_0\Omega q^2)\). Comparison gives

\[
|V_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0\Omega q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)
=\frac{4\pi\alpha r_p(\hbar\omega)^2}{\Omega q^2}.
\]

The second form follows on inserting the definition of \(\alpha\). For the permittivities of Section 6 and \(R=20\) nm, the sum over \(\mathbf q\) and the Coulomb expression both give \(-6.006\) meV.

## 3. Screening the vertex

Let a phonon produce a slowly varying electron potential energy \(U_{\rm ext}\), and let \(U\) be the total after the gas has responded. In equilibrium the electrochemical potential is uniform, so the local chemical potential changes by \(-U\). To first order the density changes by

\[
\delta n=-\frac{\partial n}{\partial\mu}\,U.
\]

Poisson's equation gives the potential energy that this density produces:

\[
U_{\rm ind}(q)=\frac{e^2}{\varepsilon_0\varepsilon_\infty q^2}\,\delta n(q)
=-\frac{k_s^2}{q^2}U(q),\qquad
k_s^2=\frac{e^2}{\varepsilon_0\varepsilon_\infty}\frac{\partial n}{\partial\mu}.
\]

From \(U=U_{\rm ext}+U_{\rm ind}\) it follows that

\[
U=\frac{U_{\rm ext}}{1+k_s^2/q^2},\qquad
V_q\longrightarrow V_q\,\frac{q^2}{q^2+k_s^2}.
\]

The background permittivity is \(\varepsilon_\infty\), not \(\varepsilon_s\), because the lattice polarization is already present as the phonon. Using \(\varepsilon_s\) here would count it twice.

The gas removes the long-wavelength part of the coupling. At \(q\ll k_s\) the vertex is multiplied by about \(q^2/k_s^2\); at \(q\gg k_s\) it is unchanged within this model.

## 4. The second-order energy

The starting state has an electron at rest and no phonon. The interaction creates a phonon \(\mathbf q\) and leaves the electron with wavevector \(-\mathbf q\). This state lies higher by \(\hbar\omega+\hbar^2q^2/2m\). Emission and reabsorption each contribute one screened matrix element, so the screening function enters squared:

\[
\Delta E=-\sum_{\mathbf q}\frac{|V_q|^2}{\hbar\omega+\hbar^2q^2/2m}
\left(\frac{q^2}{q^2+k_s^2}\right)^2 .
\]

The summand depends on \(q\) alone, so \(\sum_{\mathbf q}\to(\Omega/2\pi^2)\int_0^\infty q^2dq\). The \(q^2\) of the volume element cancels the \(1/q^2\) of the vertex:

\[
\Delta E=-\frac{2}{\pi}\,\alpha\hbar\omega\, r_p\int_0^\infty
\frac{dq}{1+r_p^2q^2}\left(\frac{q^2}{q^2+k_s^2}\right)^2 .
\]

With \(x=qr_p\), so that \(r_p\,dq=dx\), this becomes \(\Delta E=-\alpha\hbar\omega F(a)\) with

\[
F(a)=\frac2\pi\int_0^\infty\frac{x^4\,dx}{(x^2+a^2)^2(x^2+1)} .
\]

For \(a=0\) the integral is \(\int_0^\infty dx/(1+x^2)=\pi/2\), which gives \(F=1\) and the unscreened shift \(-\alpha\hbar\omega\).

## 5. Evaluating the integral

Write \(s=a^2\) and first consider an integral with a single screening factor,

\[
G(s)=\frac2\pi\int_0^\infty\frac{x^2\,dx}{(x^2+s)(x^2+1)} .
\]

For \(s\ne1\), partial fractions give

\[
\frac{x^2}{(x^2+s)(x^2+1)}=\frac1{1-s}\left(\frac1{x^2+1}-\frac{s}{x^2+s}\right).
\]

Recombining the right side produces the numerator \(x^2+s-sx^2-s=(1-s)x^2\), which confirms the identity. Since \(\int_0^\infty dx/(x^2+s)=\pi/(2\sqrt s)\),

\[
G(s)=\frac{1-\sqrt s}{1-s}=\frac1{1+\sqrt s}=\frac1{1+a}.
\]

The value at \(s=1\) follows by continuity. This is also the factor that would result if only one of the two vertices were screened.

The squared factor can be written as

\[
\frac{x^4}{(x^2+s)^2}=\frac{x^2}{x^2+s}\left(1-\frac{s}{x^2+s}\right)
=\frac{x^2}{x^2+s}-s\,\frac{x^2}{(x^2+s)^2}.
\]

The last term is related to the derivative of \(G\):

\[
\frac{dG}{ds}=-\frac2\pi\int_0^\infty\frac{x^2\,dx}{(x^2+s)^2(x^2+1)} .
\]

Differentiation under the integral is allowed for \(s>0\), because \(x^2/(x^2+s)^2\le1/(4s)\) and \(1/(x^2+1)\) is integrable. Therefore

\[
F=G+s\frac{dG}{ds}.
\]

From \(G=1/(1+\sqrt s)\) we have \(dG/ds=-1/[2\sqrt s\,(1+\sqrt s)^2]\). Multiplication by \(s=a^2\) gives

\[
F(a)=\frac1{1+a}-\frac{a}{2(1+a)^2}
=\frac{2(1+a)-a}{2(1+a)^2}
=\frac{2+a}{2(1+a)^2}.
\]

A separate check does not use the perturbation formula. The Hamiltonian restricted to at most one phonon was diagonalized on 60 radial phonon shells with \(\alpha=10^{-4}\). The ratio of the lowest energies at \(a=1\) and \(a=0\) is 0.37502; the formula gives \(3/8=0.37500\).

### Weak screening

Expanding for small \(a\),

\[
F=\left(1+\frac a2\right)(1-2a+3a^2-\dots)=1-\frac{3a}{2}+2a^2-\dots
\]

The loss is linear in \(a\), although the screening function contains \(a^2\). The reason is that screening suppresses a range of \(x\) whose width is proportional to \(a\), and the unscreened integrand is constant there. Replacing \(1/(1+x^2)\) by 1 shows this directly:

\[
1-F\approx\frac2\pi\int_0^\infty\frac{2a^2x^2+a^4}{(x^2+a^2)^2}dx
=\frac2\pi\left(\frac{\pi a}{2}+\frac{\pi a}{4}\right)=\frac{3a}{2}.
\]

In a nondegenerate gas \(\partial n/\partial\mu=n/k_BT\), so at fixed temperature the first loss grows as \(\sqrt n\).

### Strong screening

For large \(a\), set \(x=ay\). The main contribution comes from \(y\) of order one, where \(1+a^2y^2\approx a^2y^2\):

\[
F\approx\frac{2}{\pi a}\int_0^\infty\frac{y^2\,dy}{(1+y^2)^2}
=\frac{2}{\pi a}\cdot\frac\pi4=\frac1{2a}.
\]

The shift therefore falls slowly, as \(1/k_s\). What remains comes from phonons with \(q\) near or above \(k_s\).

### The half-value

Setting \(F=1/2\) gives \(2+a=(1+a)^2\), or \(a^2+a-1=0\). The positive root is \(a=(\sqrt5-1)/2\approx0.618\). The shift is halved when the screening length \(1/k_s\) is about \(1.6\,r_p\).

## 6. Worked example: an n-type GaN contact layer

Take \(10^{19}\) electrons per cm³ at 300 K, with rough typical values for GaN: mass \(0.20\,m_e\), phonon energy 92 meV, \(\varepsilon_\infty=5.3\) and \(\varepsilon_s=9.5\). The definitions in Section 1 give

\[
r_p=1.439\ \text{nm},\qquad \alpha=0.4537 .
\]

Fermi-Dirac statistics at this density place the Fermi level 77 meV above the band edge. The corresponding \(\partial n/\partial\mu\) gives \(k_s=0.7400\ \text{nm}^{-1}\), a screening length of 1.35 nm. Then

\[
a=0.7400\times1.439=1.065,\qquad
F=\frac{3.065}{2(2.065)^2}=0.359 .
\]

The unscreened and screened shifts are

\[
-\alpha\hbar\omega=-0.4537\times92\ \text{meV}=-41.7\ \text{meV},
\]
\[
\Delta E=-41.7\ \text{meV}\times0.359=-15.0\ \text{meV}=-2.40\times10^{-21}\ \text{J}.
\]

About 74% of the lost shift comes from phonons with \(qr_p<1\). Screening only one vertex would give a factor of 0.484 and a shift of about \(-20.2\) meV.

## 7. What the model leaves out

The estimates below change one ingredient at a time. They are model calculations, and their effects cannot simply be added.

### Short-wavelength response

Thomas-Fermi theory uses the long-wavelength response at every \(q\). In the static Lindhard response of free electrons, excitation energies grow as \(q^2\) at large \(q\), and the response falls as \(1/q^2\). Screening is then weaker. The factor rises from 0.359 to 0.410, which corresponds to a shift of about \(-17.1\) meV.

### Phonon frequency and speed of the gas

Let \(\omega_T\) be the transverse phonon frequency, with \(\omega_T^2/\omega^2=\varepsilon_\infty/\varepsilon_s\), and let \(\omega_p\) be the plasma frequency, with \(\omega_p^2=ne^2/(m\varepsilon_0\varepsilon_\infty)\). A hydrodynamic gas with the correct Thomas-Fermi static limit gives, at frequency \(\nu\),

\[
\frac{\varepsilon(q,\nu)}{\varepsilon_\infty}=1+\frac{\omega_p^2}{\omega_p^2q^2/k_s^2-\nu^2}
+\frac{\omega^2-\omega_T^2}{\omega_T^2-\nu^2}.
\]

If the gas responds instantly, its term is \(k_s^2/q^2\). The zero of \(\varepsilon\) then lies at

\[
\nu^2=\omega_T^2+(\omega^2-\omega_T^2)\frac{q^2}{q^2+k_s^2},
\]

below \(\omega^2\). The gas weakens the electric restoring force of the longitudinal mode as well as its coupling. Including this softening raises the factor to 0.382.

The gas is not in fact instantaneous. Its plasma energy is 114 meV, only slightly above the phonon energy of 92 meV. Using both coupled plasmon-phonon modes, and subtracting the shift that the plasmon would cause without the lattice, gives 0.420, or about \(-17.5\) meV.

### Occupied states and thermal phonons

Let \(N\) be the thermal phonon number, \(f_q\) the electron occupation and \(E_q=\hbar^2q^2/2m\). The added electron can emit or absorb a phonon if its final state is empty. It also blocks virtual transitions of other electrons into the state it occupies. The terms with denominator \(\hbar\omega+E_q\) have total weight \((1+N)(1-f_q)+Nf_q=1+N-f_q\). Those with denominator \(\hbar\omega-E_q\) have weight \(N(1-f_q)+(1+N)f_q=N+f_q\). In the energy sum this means

\[
\frac1{\hbar\omega+E_q}\longrightarrow
\frac{1+N-f_q}{\hbar\omega+E_q}+\frac{N+f_q}{E_q-\hbar\omega},
\]

with the principal value taken at \(E_q=\hbar\omega\). In units of \(1/\hbar\omega\), the terms in \(f_q\) combine to \(2f_q/(x^4-1)\). Occupied states below the phonon energy reduce the magnitude of the shift, and those above it increase the magnitude.

At 300 K the band-edge state has occupation 0.95 and \(N=0.03\). The factor falls to 0.317, giving about \(-13.2\) meV.

### Comparison across density and temperature

The columns give the factor from Thomas-Fermi theory, from the coupled modes, and with occupied states and thermal phonons. In the coupled-mode column the temperature enters only through \(k_s\): the modes themselves are taken as thermally unoccupied. Thermal occupation of the modes would raise the four values to about 0.92, 0.71, 0.45 and 0.54.

| \(n\) (cm⁻³), \(T\) | \(a\) | \(F\) | Modes | Occupied |
|---|---:|---:|---:|---:|
| \(10^{17}\), 300 K | 0.164 | 0.799 | 0.840 | 0.815 |
| \(10^{18}\), 300 K | 0.486 | 0.563 | 0.642 | 0.554 |
| \(10^{19}\), 300 K | 1.065 | 0.359 | 0.420 | 0.317 |
| \(10^{19}\), 450 K | 1.005 | 0.374 | 0.432 | 0.410 |

At \(10^{17}\) cm⁻³ the plasma energy is 11 meV, far below the phonon energy. The static assumption is then not justified. The tabulated coupled-mode factor differs from \(F\) by only about 5%, but the plasma energy is below \(k_BT\), and with thermally occupied modes the difference grows to about 15%. The coupled-mode value also includes the lattice's effect on the plasmon contribution, so the two numbers do not describe the same process.

Raising the density makes the gas faster, since \(\omega_p\propto\sqrt n\), but it also fills more electron states. In this material model there is no density in the table at which the gas is much faster than the phonon while the band remains nearly empty.

At \(10^{19}\) cm⁻³, heating from 300 K to 450 K changes the sign of the occupation and thermal correction relative to \(F\). The correction is linear in \(N\) and in \(f_q\), so the two parts add. The thermal-phonon part grows from \(+0.025\) to \(+0.090\), while the occupation part changes only from \(-0.067\) to \(-0.053\). The change of sign comes mostly from the thermal phonons.

### Smaller corrections and other band-edge shifts

The fourth-order shift, calculated with the same screened vertices, is \(-0.06\) meV, or 0.4% of the second-order value. Perturbation theory in \(\alpha\) is therefore not the main limitation here. The calculation describes a weakly coupled, mobile electron and does not address self-trapping.

A 10% larger mass at fixed density and temperature changes the shift from \(-15.0\) to \(-15.8\) meV. This indicates the sensitivity to the value of the mass; anisotropy itself is not tested. The ratio of phonon energy to a rough band gap of 3.4 eV is 0.027, but this small number does not measure the nonparabolic correction. The integrand of \(F\) falls only as \(1/x^2\), so intermediate states of high kinetic energy contribute strongly. At \(qr_p=3\) that energy is \(9\hbar\omega\approx0.83\) eV, about a quarter of the gap, and about half of the screened shift comes from still larger wavevectors. The integral also runs past the edge of the Brillouin zone, where this continuum model no longer applies. Cutting it at a sphere with the volume of the GaN zone, \(qr_p\approx15.7\), changes the shift from \(-15.0\) to about \(-13.3\) meV. A Kane dispersion \(E(1+E/E_g)=\hbar^2q^2/2m\) with the same cutoff, and without Bloch overlap factors, gives about \(-18\) meV. Both estimates are crude, but they differ from \(-15.0\) meV by about 10 to 20%, so even the second digit of that value belongs to the model and not to GaN.

The electron gas also shifts the band edge without help from the lattice. With the same static screening, the exchange energy at the band edge is

\[
-\sum_{\mathbf q}\frac{e^2f_q}{\varepsilon_0\varepsilon_\infty\Omega(q^2+k_s^2)}=-20\ \text{meV}.
\]

The electron also repels the gas around it. The resulting change of potential energy at its own position is the limit of \((e^2/4\pi\varepsilon_0\varepsilon_\infty)(e^{-k_sr}-1)/r\) as \(r\to0\). Half of this is the energy of a linearly induced charge:

\[
-\frac{e^2k_s}{8\pi\varepsilon_0\varepsilon_\infty}=-100.5\ \text{meV}.
\]

Together these static estimates are about eight times the screened polaron shift. They overstate the contribution of the gas, for two reasons of comparable size, both in the second term. It lets the gas follow the electron instantly, which a gas with a plasma energy of 114 meV cannot do; a hydrodynamic gas of finite speed reduces the term to about \(-59\) meV. It also keeps the Thomas-Fermi response at short wavelengths; the static Lindhard response alone reduces it to about \(-69\) meV. Even so, the gas term remains several times the polaron shift.

## 8. Reading the result for a real GaN layer

The example represents a heavily doped contact layer, with rough material values and a single isotropic phonon branch. Real wurtzite GaN is anisotropic, and its ionized donors produce a disordered potential that is not included here. At this density the gas is not instantaneous, the intermediate states are not all empty, and the long-wavelength response is not accurate at every wavevector that matters. The coupled-mode calculation, which also includes the change of phonon frequency, changes the factor by about \(+17\%\) relative to \(F\). The separate calculation with occupied states and thermal phonons changes it by about \(-12\%\). These separate calculations give phonon-related shifts between about 13 and 17.5 meV in magnitude. None of them combines all the corrections, and the coupled-mode value keeps the Thomas-Fermi static response at short wavelengths. The range also leaves out the zone-edge cutoff and the nonparabolic band, each of which moves the shift by a similar amount. A combined result can therefore lie outside this range, which is not an error bound. Nor is this shift the total movement of the band edge, to which the electron gas contributes more. The main computed values are in the numerical output below.

## Values computed for the example and the checks

```
INPUTS (rough typical GaN values)
band mass / electron mass          0.20
phonon energy                      92.0 meV
eps_inf, eps_s                     5.3, 9.5
band gap                           3.4 eV
EXAMPLE: 1e19 cm^-3, 300 K
polaron length r                   1.4390 nm
coupling constant alpha            0.4537
Fermi level above band edge        77.11 meV
screening wavevector k_s           0.7400 nm^-1
screening length 1/k_s             1.3514 nm
a = k_s r                          1.0648
factor, formula                    0.35943
factor, quadrature                 0.35943
factor, one vertex screened        0.48431
unscreened shift                   -41.737 meV
screened shift                     -15.002 meV
screened shift                     -2.4035 e-21 J
share of loss from q r < 1         0.743
GENERAL CHECKS
a at which factor = 1/2            0.61803
a = 1: formula, diagonalization    0.37500, 0.37502
pair energy at 20 nm: sum, Coulomb -6.0058, -6.0058 meV
NEGLECTED EFFECTS, same example
plasma energy                      114.1 meV
thermal phonon number              0.0293
occupation of band-edge state      0.952
fourth-order shift, screened       -0.0585 meV
screened shift, mass 10% larger    -15.848 meV
phonon energy / band gap           0.0271
screened exchange at band edge     -20.0 meV
Coulomb-hole shift                 -100.5 meV
FACTORS multiplying -alpha*hbar*omega
TF = formula; Lind = static Lindhard; soft = TF + softened phonon
dyn = plasmon-phonon modes; occ = TF + occupied states + thermal phonons
n(cm^-3) T(K) plasma(meV)  a      TF     Lind   soft   dyn    occ
1e+17  300      11.4     0.164  0.799  0.810  0.817  0.840  0.815
1e+18  300      36.1     0.486  0.563  0.609  0.589  0.642  0.554
1e+19  300     114.1     1.065  0.359  0.410  0.382  0.420  0.317
1e+19  450     114.1     1.005  0.374  0.421  0.396  0.432  0.410
```
